**One exchange term separates absorption from energy loss**

The program tests $\varepsilon_M=1-v_0\bar\chi_{00}$ and $1/\varepsilon_M=1+v_0\chi_{00}$ for a model cubic insulator. Here $\varepsilon_M$ is the macroscopic dielectric function and $v_0=4\pi/q^2$ is the Coulomb component with zero reciprocal vector. The responses $\bar\chi$ and $\chi$ are computed without and with that component in the Bethe-Salpeter exchange. The program asserts that the two results are reciprocal at small and finite momentum, and that the first agrees with inversion of the full dielectric matrix at three frequencies. It also asserts the long-wave form of the pair densities, the determinant relation at zero frequency, the upward shift of the levels and the equality of the first moments. On the main mesh of $5^3$ points, the output places the absorption peak at 6.82 eV and the highest loss peak, whose position is not converged with the mesh, at 9.14 eV. The static dielectric constant is 2.06. In the Tamm-Dancoff approximation reciprocity fails. With the component kept, a different loss maximum, at 13.22 eV, then becomes the highest. Further lines show the effects of the mesh, the screening of the attraction, finite momentum and lattice polarization.

## Check in Python

```python
"""
Result under test: for a crystal with Coulomb interaction v (head v0 = 4 pi/q^2),
the Bethe-Salpeter response chi_bar computed WITHOUT the G=0 exchange term gives
    eps_M = 1 - v0 chi_bar_00,
and the response chi computed WITH it gives
    1/eps_M = 1 + v0 chi_00.
Symbols: q momentum transfer along x; G reciprocal vectors; W screened attraction;
F = +1/-1 for resonant/antiresonant pairs; rho = pair densities; V = crystal volume;
A = F*(pair energy) + exchange - W, so that the pair propagator is (omega F - A)^-1.
Model: simple cubic crystal, potential -U (cos + cos + cos), one filled band,
three conduction bands. Hartree atomic units inside, eV and nm in the output.
All Bloch coefficients are real because the potential has inversion symmetry.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants, k as k_boltzmann, e as e_charge

EV = physical_constants["Hartree energy in eV"][0]
NM = physical_constants["Bohr radius"][0] * 1e9

a_nm, U_ev, eps_w = 0.30, 9.0, 2.0
eta_ev = 0.3
a = a_nm / NM
b = 2 * np.pi / a
U = U_ev / EV
waves = np.arange(-5, 6)
G_1d = np.arange(-2, 3)
VALENCE = (0, 0, 0)
CONDUCTION = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
PAIRS = [(VALENCE, c) for c in CONDUCTION] + [(c, VALENCE) for c in CONDUCTION]


def bloch(k_points):
    """Two lowest 1D bands; k in units of 2 pi/a. Returns E[k,band], C[k,band,wave]."""
    energies, coefs = [], []
    for k in k_points:
        h = np.diag(0.5 * (b * (k + waves)) ** 2)
        h -= 0.5 * U * (np.eye(len(waves), k=1) + np.eye(len(waves), k=-1))
        en, vec = np.linalg.eigh(h)
        energies.append(en[:2])
        coefs.append(vec[:, :2].T)
    return np.array(energies), np.array(coefs)


def shift(c, g):
    """Coefficients c(wave + g), zero outside the basis."""
    out = np.zeros_like(c)
    if g > 0:
        out[..., :-g] = c[..., g:]
    elif g < 0:
        out[..., -g:] = c[..., :g]
    else:
        out[...] = c
    return out


def build(n, q):
    """Pair energies, densities and unscreened attraction on an n^3 mesh."""
    grid = (np.arange(n) - (n - 1) / 2) / n
    minus = [bloch(grid - q / 2), bloch(grid), bloch(grid)]
    plus = [bloch(grid + q / 2), minus[1], minus[2]]
    volume = n**3 * a**3
    dens, m_minus, m_plus = [], [], []
    for d in range(3):
        cm, cp = minus[d][1], plus[d][1]
        dens.append(np.stack([np.einsum("kng,kmg->nmk", cm, shift(cp, g))
                              for g in G_1d], axis=-1))
        for store, c in ((m_minus, cm), (m_plus, cp)):
            store.append(np.stack([np.einsum("kbg,lcg->bckl", c, shift(c, -g))
                                   for g in G_1d], axis=-1))
    d_energy, rho = [], []
    for lo, up in PAIRS:
        e1 = [plus[d][0][:, up[d]] - minus[d][0][:, lo[d]] for d in range(3)]
        d_energy.append((e1[0][:, None, None] + e1[1][None, :, None]
                         + e1[2][None, None, :]).ravel())
        r1 = [dens[d][lo[d], up[d]] for d in range(3)]
        rho.append(np.einsum("ag,bh,ci->ghiabc", *r1).reshape(len(G_1d)**3, n**3))
    d_energy, rho = np.concatenate(d_energy), np.concatenate(rho, axis=1)
    f = np.repeat([1.0, -1.0], 3 * n**3)

    gx, gy, gz = np.meshgrid(G_1d, G_1d, G_1d, indexing="ij")
    v = 4 * np.pi / (b**2 * ((q + gx)**2 + gy**2 + gz**2)).ravel()

    # Attraction: the singular zero-momentum value is averaged over a sphere
    # that has the volume of one mesh cell.
    diff = grid[:, None, None] - grid[None, :, None] + G_1d[None, None, :]
    d2 = (b * diff.reshape(n * n, len(G_1d)))**2
    q2 = (d2[:, :, None, None, None, None] + d2[None, None, :, :, None, None]
          + d2[None, None, None, None, :, :])
    q_sphere = (6 * np.pi**2 / volume)**(1 / 3)
    q2[q2 < 1e-10] = q_sphere**2 / 3
    coulomb = 4 * np.pi / q2
    size = n**3
    attraction = np.zeros((6 * size, 6 * size))
    for i, (lo, up) in enumerate(PAIRS):
        for j, (lo2, up2) in enumerate(PAIRS):
            m = [(m_plus[d][up[d], up2[d]] * m_minus[d][lo[d], lo2[d]]
                  ).reshape(n * n, len(G_1d)) for d in range(3)]
            t = np.einsum("agbhci,ci->agbhc", coulomb, m[2])
            t = np.einsum("agbhc,bh->agbc", t, m[1])
            t = np.einsum("agbc,ag->abc", t, m[0])
            t = t.reshape([n] * 6).transpose(0, 2, 4, 1, 3, 5).reshape(size, size)
            attraction[i*size:(i+1)*size, j*size:(j+1)*size] = t / volume
    return dict(dE=d_energy, f=f, rho=rho, v=v, V=volume, att=attraction)


HEAD = len(G_1d)**3 // 2


def pair_matrix(s, keep_head, inv_eps, exchange=True, tda=False):
    v = s["v"].copy()
    if not keep_head:
        v[HEAD] = 0.0
    mat = np.diag(s["f"] * s["dE"]) - inv_eps * s["att"]
    if exchange:
        mat += (2 / s["V"]) * (s["rho"].T * v) @ s["rho"]
    if tda:
        mat = mat * (np.outer(s["f"], s["f"]) > 0)
    return 0.5 * (mat + mat.T)


def solve(s, keep_head, inv_eps, tda=False):
    """Excitation energies lam and strengths S: v0 chi_00 = sum S lam/(omega-lam)."""
    mu, x = eigh(np.diag(s["f"]), pair_matrix(s, keep_head, inv_eps, tda=tda))
    strength = 2 * s["v"][HEAD] / s["V"] * (s["rho"][HEAD] @ x)**2
    return 1 / mu, strength


def v0chi(sol, omega):
    lam, strength = sol
    omega = np.atleast_1d(omega)
    return (strength * lam / (omega[:, None] - lam)).sum(axis=1)


w_ev = np.arange(2.0, 40.0, 0.01)
w = (w_ev + 1j * eta_ev) / EV


def peaks(sol_bar, sol_full):
    absorption = (1 - v0chi(sol_bar, w)).imag
    loss = -(1 + v0chi(sol_full, w)).imag
    return w_ev[absorption.argmax()], w_ev[loss.argmax()]


def strongest(sol):
    """Energy of the brightest positive level, summing degenerate partners."""
    lam, strength = sol[0][sol[0] > 0], sol[1][sol[0] > 0]
    near = np.abs(lam[:, None] - lam[None, :]) < 1e-5 / EV
    return lam[(near @ strength).argmax()]


# ---------------------------------------------------------------- band structure
e_edge, e_zone = bloch([0.5])[0][0], bloch([0.0])[0][0]
direct_gap = e_edge[1] - e_edge[0]
gap = 2 * e_zone[0] + e_edge[1] - 3 * e_edge[0]
assert gap > 0, "the model must be an insulator"

# ------------------------------------------- long-wave limit of the pair density
n_main, q_small = 5, 1e-5
mesh = (np.arange(n_main) - (n_main - 1) / 2) / n_main
en, cf = bloch(mesh)
cm, cp = bloch(mesh - q_small / 2)[1], bloch(mesh + q_small / 2)[1]
rho_over_q = np.abs((cm[:, 0] * cp[:, 1]).sum(axis=1)) / (b * q_small)
momentum = np.abs((cf[:, 0] * b * (mesh[:, None] + waves) * cf[:, 1]).sum(axis=1))
assert np.allclose(rho_over_q, momentum / (en[:, 1] - en[:, 0]), rtol=1e-6)

# --------------------------------------------------------- the two calculations
s = build(n_main, q_small)
bar, full = solve(s, False, 1 / eps_w), solve(s, True, 1 / eps_w)
eps_grid = 1 - v0chi(bar, w)
inv_grid = 1 + v0chi(full, w)
identity_error = np.abs(eps_grid * inv_grid - 1).max()
assert identity_error < 1e-6

# Independent road: irreducible response, full dielectric matrix, its inversion.
root = s["rho"] * np.sqrt(s["v"])[:, None]
a_irr = pair_matrix(s, False, 1 / eps_w, exchange=False)


def dielectric_matrix(omega):
    prop = np.linalg.solve(omega * np.diag(s["f"]) - a_irr, root.T)
    return np.eye(len(root)) - 2 / s["V"] * root @ prop


matrix_error = 0.0
for test_ev in (0.0, 9.0 + 0.3j, 16.0 + 0.3j):
    eps_m = 1 / np.linalg.inv(dielectric_matrix(test_ev / EV))[HEAD, HEAD]
    matrix_error = max(matrix_error, abs(eps_m - (1 - v0chi(bar, test_ev / EV)[0])))
assert matrix_error < 1e-6
eps_static = 1 - v0chi(bar, 0.0)[0]
eps_no_local = dielectric_matrix(0.0)[HEAD, HEAD]
assert abs(eps_no_local - eps_static) > 1e-3, "local fields must matter here"

# Poles, zeros and the determinant relation.
lst_product = np.exp(np.log(np.abs(full[0])).sum() - np.log(np.abs(bar[0])).sum())
assert abs(lst_product - eps_static) < 1e-6
lam_t, lam_l = strongest(bar), strongest(full)
eps_at_l = 1 - v0chi(bar, lam_l)[0]
assert abs(eps_at_l) < 1e-5
pos_bar, pos_full = np.sort(bar[0][bar[0] > 0]), np.sort(full[0][full[0] > 0])
assert len(pos_bar) == len(pos_full) and np.all(pos_full > pos_bar - 1e-9)
count_bar = int((np.abs(pos_bar - lam_t) < 1e-5 / EV).sum())
count_full = int((np.abs(pos_full - lam_t) < 1e-5 / EV).sum())
assert (count_bar, count_full) == (3, 2)

# Equal first moments of absorption and loss.
moment_bar, moment_full = [(x[1] * x[0]**2).sum() for x in (bar, full)]
assert abs(moment_bar / moment_full - 1) < 1e-6

# Tamm-Dancoff: the two results are no longer reciprocal.
bar_tda, full_tda = solve(s, False, 1 / eps_w, True), solve(s, True, 1 / eps_w, True)
eps_tda, inv_tda = 1 - v0chi(bar_tda, w), 1 + v0chi(full_tda, w)
tda_error = np.abs(eps_tda * inv_tda - 1).max()
assert tda_error > 1e-2
tda_loss_inverted = w_ev[(-(1 / eps_tda).imag).argmax()]
tda_loss_direct = w_ev[(-inv_tda.imag).argmax()]

abs_peak, loss_peak = peaks(bar, full)
assert loss_peak > abs_peak
i_abs, i_loss = eps_grid.imag.argmax(), (-inv_grid.imag).argmax()

# -------------------------------------------------- sizes of neglected effects
plasma = np.sqrt(4 * np.pi * 2 / a**3)
rpa_bar, rpa_full = solve(s, False, 0.0), solve(s, True, 0.0)
rpa_abs, rpa_loss = peaks(rpa_bar, rpa_full)
f_rpa = (rpa_bar[1] * rpa_bar[0]**2).sum() / plasma**2
f_bse = moment_bar / plasma**2
assert 0.5 < f_rpa < 1.001
bar3, full3 = solve(s, False, 1 / 3), solve(s, True, 1 / 3)
abs3, loss3 = peaks(bar3, full3)

q_nm = 1.0
sq = build(n_main, q_nm * a_nm / (2 * np.pi))
bar_q, full_q = solve(sq, False, 1 / eps_w), solve(sq, True, 1 / eps_w)
finite_q_error = np.abs((1 - v0chi(bar_q, w)) * (1 + v0chi(full_q, w)) - 1).max()
assert finite_q_error < 1e-6
loss_q = peaks(bar_q, full_q)[1]

s6 = build(6, q_small)
bar6, full6 = solve(s6, False, 1 / eps_w), solve(s6, True, 1 / eps_w)
abs6, loss6 = peaks(bar6, full6)
eps6 = 1 - v0chi(bar6, 0.0)[0]

phonon_ev, lattice_eps, temp = 0.13, 2.0, 300.0
lattice_term = lattice_eps * phonon_ev**2 / (abs_peak**2 - phonon_ev**2)
kt_ev = k_boltzmann * temp / e_charge
thermal = np.exp(-gap * EV / (2 * kt_ev))

# ------------------------------------------------------------------------ output
print(f"lattice constant {a_nm:.2f} nm, potential U {U_ev:.1f} eV")
print(f"constant screening W: {eps_w:.1f}; broadening {eta_ev:.1f} eV")
print(f"k mesh {n_main}^3, coupled pairs {len(s['f'])}, G vectors {len(s['v'])}")
print(f"smallest band gap (indirect) {gap*EV:.3f} eV")
print(f"smallest direct gap {direct_gap*EV:.3f} eV")
print(f"smallest direct pair energy on mesh {np.abs(s['dE']).min()*EV:.3f} eV")
print(f"free-electron plasma energy {plasma*EV:.3f} eV")
print(f"small q used for the optical limit {q_small*b/NM:.2e} 1/nm")
print(f"static eps_M, head removed {eps_static:.4f}")
print(f"static 1/eps_M, head kept {1+v0chi(full,0.0)[0]:.4f}")
print(f"static eps_00 without local fields {eps_no_local:.4f}")
print(f"product of squared energy ratios L/T {lst_product:.4f}")
print(f"absorption peak {abs_peak:.2f} eV")
print(f"loss peak {loss_peak:.2f} eV")
print(f"eps_M at absorption peak {eps_grid[i_abs].real:.3f} + i {eps_grid[i_abs].imag:.3f}")
print(f"loss function at absorption peak {-inv_grid[i_abs].imag:.3f}")
print(f"eps_M at loss peak {eps_grid[i_loss].real:.3f} + i {eps_grid[i_loss].imag:.3f}")
print(f"loss function at loss peak {-inv_grid[i_loss].imag:.3f}")
print(f"lowest pair level, head removed {pos_bar[0]*EV:.3f} eV")
print(f"brightest transverse exciton {lam_t*EV:.4f} eV")
print(f"brightest longitudinal level {lam_l*EV:.4f} eV")
print(f"levels at transverse energy: head removed {count_bar}, kept {count_full}")
print(f"|eps_M| at the longitudinal level {abs(eps_at_l):.1e}")
print(f"largest |eps*inverse - 1|, small q {identity_error:.1e}")
print(f"largest |eps*inverse - 1|, q = {q_nm:.0f} 1/nm {finite_q_error:.1e}")
print(f"largest difference from matrix inversion {matrix_error:.1e}")
print(f"ratio of first moments, absorption/loss {moment_bar/moment_full:.8f}")
print(f"Tamm-Dancoff: largest |eps*inverse - 1| {tda_error:.3f}")
print(f"Tamm-Dancoff loss peak from 1/eps {tda_loss_inverted:.2f} eV")
print(f"Tamm-Dancoff loss peak with head kept {tda_loss_direct:.2f} eV")
print(f"without W: absorption peak {rpa_abs:.2f} eV, loss peak {rpa_loss:.2f} eV")
print(f"without W: static eps_M {1-v0chi(rpa_bar,0.0)[0]:.4f}")
print(f"W screened by 3: absorption {abs3:.2f} eV, loss {loss3:.2f} eV")
print(f"oscillator sum / full sum: without W {f_rpa:.4f}, with W {f_bse:.4f}")
print(f"6^3 mesh: absorption {abs6:.2f} eV, loss {loss6:.2f} eV, eps_M {eps6:.4f}")
print(f"loss peak at q = {q_nm:.0f} 1/nm {loss_q:.2f} eV")
print(f"rough lattice inputs: phonon {phonon_ev:.2f} eV, static part {lattice_eps:.0f}")
print(f"size of lattice term in eps at absorption peak {lattice_term:.1e}")
print(f"thermal factor exp(-gap/2kT) at {temp:.0f} K {thermal:.1e}")
print("finished without a failed check")
```

Running it gives:

```
lattice constant 0.30 nm, potential U 9.0 eV
constant screening W: 2.0; broadening 0.3 eV
k mesh 5^3, coupled pairs 750, G vectors 125
smallest band gap (indirect) 6.187 eV
smallest direct gap 8.841 eV
smallest direct pair energy on mesh 9.486 eV
free-electron plasma energy 10.106 eV
small q used for the optical limit 2.09e-04 1/nm
static eps_M, head removed 2.0645
static 1/eps_M, head kept 0.4844
static eps_00 without local fields 3.0279
product of squared energy ratios L/T 2.0645
absorption peak 6.82 eV
loss peak 9.14 eV
eps_M at absorption peak 1.285 + i 10.972
loss function at absorption peak 0.090
eps_M at loss peak 0.024 + i 0.199
loss function at loss peak 4.944
lowest pair level, head removed 6.817 eV
brightest transverse exciton 6.8169 eV
brightest longitudinal level 9.1360 eV
levels at transverse energy: head removed 3, kept 2
|eps_M| at the longitudinal level 6.9e-15
largest |eps*inverse - 1|, small q 3.5e-14
largest |eps*inverse - 1|, q = 1 1/nm 3.9e-14
largest difference from matrix inversion 2.3e-15
ratio of first moments, absorption/loss 1.00000000
Tamm-Dancoff: largest |eps*inverse - 1| 3.100
Tamm-Dancoff loss peak from 1/eps 9.34 eV
Tamm-Dancoff loss peak with head kept 13.22 eV
without W: absorption peak 10.16 eV, loss peak 15.78 eV
without W: static eps_M 1.6565
W screened by 3: absorption 8.03 eV, loss 13.66 eV
oscillator sum / full sum: without W 0.9695, with W 0.5901
6^3 mesh: absorption 6.72 eV, loss 8.83 eV, eps_M 2.0775
loss peak at q = 1 1/nm 9.17 eV
rough lattice inputs: phonon 0.13 eV, static part 2
size of lattice term in eps at absorption peak 7.3e-04
thermal factor exp(-gap/2kT) at 300 K 1.1e-52
finished without a failed check
```
